Let $f(x)$ be a complex function of one coordinate with period $L$, so that $f(x+L)=f(x)$ for all $x$. Atomic units are used throughout: lengths in bohr, wave vectors in bohr$^{-1}$, energies in hartree. The plane waves that share the period of $f$ are $e^{iG_m x}$ with

$$G_m=\frac{2\pi m}{L},\qquad m=0,\pm1,\pm2,\dots$$

and the exact Fourier coefficients of $f$ are

$$c_m=\frac1L\int_0^L f(x)\,e^{-iG_m x}\,dx. \tag{1}$$

The integrand is periodic, so the integral may be taken over any interval of length $L$. The plane waves are orthogonal over a period. For $m\neq n$,

$$\frac1L\int_0^L e^{i(G_m-G_n)x}dx=\frac{e^{2\pi i(m-n)}-1}{i(G_m-G_n)L}=0,$$

because $e^{2\pi i q}=1$ for an integer $q$, while for $m=n$ the integrand is 1 and so is the average.

A computer holds $f$ only at the $N$ points of a uniform grid,

$$x_j=jh,\qquad h=\frac LN,\qquad j=0,1,\dots,N-1,$$

where the point $x=L$ is left out because it repeats $x=0$. Replacing the integral in (1) by $h$ times the sum of the sampled values, and using $h/L=1/N$ and $G_kx_j=2\pi jk/N$, gives the discrete Fourier coefficient

$$d_k=\frac1N\sum_{j=0}^{N-1}f(x_j)\,e^{-2\pi ijk/N}, \tag{2}$$

defined for every integer $k$. The fast Fourier transform is an algorithm for evaluating the sums in (2) for $k=0,\dots,N-1$; it changes the cost and not the result. With the sign chosen in (2), $d_k$ is the output of the forward transform of numpy divided by $N$. Two integers are called congruent modulo $N$, written $m\equiv k$, when $m-k$ is an integer multiple of $N$.

The relation between (1) and (2) is the aliasing formula,

$$d_k=\sum_{p=-\infty}^{\infty}c_{k+pN}. \tag{3}$$

It is not true for every function that has Fourier coefficients. The left side depends on $N$ point values, while the right side depends on integrals, and an integral does not change when the integrand is altered at a single point. Some condition must tie the point values to the integrals. The condition adopted here is that $f$ is continuous, as a periodic function, and that $\sum_m|c_m|$ is finite. A simple sufficient case is a periodic $f$ with a continuous second derivative. Integrating (1) by parts for $m\ne0$, the boundary term $f e^{-iG_mx}/(-iG_m)$ takes the same value at $0$ and $L$ and cancels, leaving $c_m=(iG_m)^{-1}L^{-1}\int_0^L f'e^{-iG_mx}dx$. A second integration by parts gives $c_m=(iG_m)^{-2}L^{-1}\int_0^L f''e^{-iG_mx}dx$, hence $|c_m|\le \max|f''|/G_m^2$, and $\sum 1/m^2$ converges.

Under the stated condition $f$ equals its Fourier series at every point. Define

$$g(x)=\sum_{m=-\infty}^{\infty}c_m e^{iG_m x}.$$

Each term has modulus $|c_m|$ whatever $x$ is, so the part of the series with $|m|>M$ is bounded by $\sum_{|m|>M}|c_m|$, which tends to zero independently of $x$. The convergence is uniform. A uniform limit of continuous functions is continuous, and it may be integrated term by term; multiplying by $e^{-iG_nx}/L$, integrating and using orthogonality shows that the $n$-th coefficient of $g$ is $c_n$. The difference $r=f-g$ is therefore continuous and periodic, and all its coefficients $r_m$ vanish. That such a function is zero follows from the Fejér kernel,

$$F_M(t)=\frac1M\left|\sum_{n=0}^{M-1}e^{iG_nt}\right|^2=\frac1M\sum_{n,n'=0}^{M-1}e^{iG_{n-n'}t}=\sum_{|m|<M}\left(1-\frac{|m|}M\right)e^{iG_mt}.$$

The last form counts the pairs $(n,n')$ with $n-n'=m$, of which there are $M-|m|$. Three properties are needed. The first form shows $F_M\ge0$. The last form shows that the average of $F_M$ over a period is 1, since only $m=0$ survives. For the third, put $w=e^{2\pi it/L}$, so that the inner sum is the geometric sum $(w^M-1)/(w-1)$; since $|e^{i\theta}-1|=|e^{i\theta/2}-e^{-i\theta/2}|=2|\sin(\theta/2)|$,

$$F_M(t)=\frac{\sin^2(\pi Mt/L)}{M\sin^2(\pi t/L)}\le\frac1{M\sin^2(\pi\delta/L)}\qquad\text{for }\delta\le|t|\le L/2.$$

Now average $r(x-t)$ with this weight. For one plane wave, the substitution $y=x-t$ gives

$$\frac1L\int_{-L/2}^{L/2}r(x-t)e^{iG_mt}dt=e^{iG_mx}\,\frac1L\int r(y)e^{-iG_my}dy=r_me^{iG_mx}=0,$$

with $y$ running over one period. Since $F_M$ is a finite sum of such waves, the average of $r(x-t)F_M(t)$ vanishes. Using the unit average of $F_M$,

$$r(x)=\frac1L\int_{-L/2}^{L/2}\bigl[r(x)-r(x-t)\bigr]F_M(t)\,dt.$$

Given $\varepsilon>0$, continuity supplies a $\delta$ with $|r(x)-r(x-t)|<\varepsilon$ for $|t|<\delta$. That part of the integral is at most $\varepsilon$, because $F_M$ is non-negative with total weight 1. In the rest the bracket is at most $2\max|r|$ and the kernel obeys the bound above. So $|r(x)|\le\varepsilon+2\max|r|/[M\sin^2(\pi\delta/L)]$ for every $M$. Letting $M\to\infty$ gives $|r(x)|\le\varepsilon$, and $\varepsilon$ was arbitrary, so $r=0$ and

$$f(x)=\sum_{m=-\infty}^{\infty}c_me^{iG_mx}\qquad\text{for every }x. \tag{4}$$

The second ingredient is the grid counterpart of orthogonality. For an integer $q$ let $z=e^{2\pi iq/N}$ and $S=\sum_{j=0}^{N-1}z^j$. Multiplying by $z$ shifts every term by one place, so $zS-S=z^N-1$, and $z^N=e^{2\pi iq}=1$ makes this zero. Either $z=1$ or $S=0$. The case $z=1$ occurs exactly when $q/N$ is an integer, and then each of the $N$ terms equals 1. Thus

$$\frac1N\sum_{j=0}^{N-1}e^{2\pi ijq/N}=\begin{cases}1,& q\equiv0 \pmod N,\\ 0,&\text{otherwise.}\end{cases} \tag{5}$$

The continuous average selects $q=0$ alone; the grid average selects every multiple of $N$. This is the whole origin of aliasing.

Insert (4), evaluated at $x_j$ and written as a limit of partial sums, into (2):

$$d_k=\frac1N\sum_{j=0}^{N-1}\left[\lim_{M\to\infty}\sum_{|m|\le M}c_me^{2\pi ijm/N}\right]e^{-2\pi ijk/N}.$$

The sum over $j$ has a finite number of terms, and a finite sum of limits is the limit of the finite sum. Inside the limit both sums are finite and can be exchanged:

$$d_k=\lim_{M\to\infty}\sum_{|m|\le M}c_m\left[\frac1N\sum_{j=0}^{N-1}e^{2\pi ij(m-k)/N}\right]=\lim_{M\to\infty}\sum_{\substack{|m|\le M\\ m\equiv k}}c_m, \tag{6}$$

where (5) with $q=m-k$ has removed every $m$ not of the form $k+pN$. The terms that remain are part of an absolutely convergent series, so their sum does not depend on the order in which they are taken, and it can be written as the sum over $p$ in (3). This proves the aliasing formula. The argument leading to (6) used only that the symmetric partial sums converge to $f(x_j)$ at the $N$ grid points. Whenever that weaker property holds, (6) is valid as a symmetric limit even if $\sum|c_m|$ diverges.

The content of (3) can be read from a single plane wave. On the grid,

$$e^{iG_{k+pN}x_j}=e^{2\pi ijk/N}\,e^{2\pi ijp}=e^{iG_kx_j},$$

so the waves with indices $k$ and $k+pN$ take the same value at every grid point although they differ between the points. Samples cannot tell them apart, and the only quantity they determine is the sum of the amplitudes of all waves in one congruence class. The members with $p\neq0$ are the aliases of $k$. Replacing $k$ by $k+N$ in (3) only relabels $p$, so $d_{k+N}=d_k$, as is also plain from (2). There are $N$ independent discrete coefficients, and one is free to label them by any window $K$ of $N$ consecutive integers. For a smooth function the coefficients fall with $|m|$, and the useful window is the one centred on zero: $-(N-1)/2,\dots,(N-1)/2$ for odd $N$ and $-N/2+1,\dots,N/2$ for even $N$. The edge of the window lies at the Nyquist wave vector $G_{N/2}=\pi N/L=\pi/h$, which belongs to a wave with two grid points per wavelength. A component just beyond the edge, with index $m=N/2+s$, reappears at $m-N=-N/2+s$, just inside the opposite edge. If $f$ has no components outside $K$, every alias of a $k\in K$ has zero amplitude and $d_k=c_k$ exactly.

For a function that does have components outside the window, (3) bounds the damage. Form the trigonometric polynomial

$$I(x)=\sum_{k\in K}d_ke^{iG_kx}.$$

It reproduces the samples. Inserting (2),

$$I(x_l)=\sum_{j=0}^{N-1}f(x_j)\,\frac1N\sum_{k\in K}e^{2\pi ik(l-j)/N}.$$

With $K=\{k_0,\dots,k_0+N-1\}$ the inner average is $e^{2\pi ik_0(l-j)/N}$ times the average in (5) with $q=l-j$. Both $l$ and $j$ lie between $0$ and $N-1$, so $q$ is a multiple of $N$ only for $j=l$, where the prefactor is 1, and $I(x_l)=f(x_l)$. Let

$$T=\sum_{m\notin K}|c_m|$$

be the weight of the coefficients outside the window. Every integer $m\notin K$ is $k+pN$ for exactly one $k\in K$ and one $p\ne0$, because $K$ contains one member of each congruence class. From $d_k-c_k=\sum_{p\neq0}c_{k+pN}$ and the triangle inequality,

$$\sum_{k\in K}|d_k-c_k|\le\sum_{k\in K}\sum_{p\ne0}|c_{k+pN}|=T, \tag{7}$$

with equality when the aliases within each class share one phase. Between the grid points, subtracting $I$ from (4) gives

$$f(x)-I(x)=\sum_{m\notin K}c_me^{iG_mx}-\sum_{k\in K}(d_k-c_k)e^{iG_kx},\qquad |f(x)-I(x)|\le 2T. \tag{8}$$

The first sum is the truncation error, present even if the exact $c_k$ were known, and is at most $T$. The second is the aliasing error, at most $T$ by (7). At the grid points the two cancel each other.

The case $k=0$ has a meaning of its own. From (2), $Ld_0=h\sum_jf(x_j)$, which is the trapezoidal rule for the integral over a period, and from (1), $Lc_0$ is the exact integral. Therefore

$$h\sum_{j=0}^{N-1}f(x_j)-\int_0^Lf\,dx=L\sum_{p\ne0}c_{pN}. \tag{9}$$

The error of a grid integral comes only from the components whose index is a nonzero multiple of $N$, the first of which has wave vector $G_N=2\pi/h$, twice the Nyquist value. A grid that is too coarse to represent $f$ point by point may therefore still integrate it well.

The periodic Gaussian allows every term in these formulas to be written in closed form. Take the normalised Gaussian $\gamma(y)=(2\pi\sigma^2)^{-1/2}e^{-y^2/2\sigma^2}$ and repeat it in every cell, with centre $x_0$:

$$f(x)=\sum_{n=-\infty}^{\infty}\gamma(x-x_0-nL). \tag{10}$$

It can be thought of as a one-dimensional density with one electron per cell. Replacing $x$ by $x+L$ relabels $n$, so $f$ is periodic. For $x$ and $x_0$ in $[0,L]$ and $|n|\ge2$ the argument has modulus at least $(|n|-1)L$, so the terms are bounded by $\gamma((|n|-1)L)$, a summable sequence. The series converges uniformly on the cell, $f$ is continuous, and term-by-term integration is allowed. In the $n$-th term substitute $y=x-x_0-nL$, which runs from $-x_0-nL$ to $-x_0-nL+L$; the phase becomes $e^{-iG_my}e^{-iG_mx_0}e^{-iG_mnL}$, and the last factor is $e^{-2\pi imn}=1$. As $n$ runs over all integers the intervals of $y$ join end to end and cover the real line once, so

$$c_m=\frac{e^{-iG_mx_0}}{L}\,J(G_m),\qquad J(G)=\int_{-\infty}^{\infty}\gamma(y)e^{-iGy}dy.$$

At $G=0$, the square of $\int e^{-y^2/2\sigma^2}dy$ is an integral over the plane, which in polar coordinates is $2\pi\int_0^\infty e^{-s^2/2\sigma^2}s\,ds=2\pi\sigma^2$, so $J(0)=1$. For general $G$, differentiate under the integral, which the Gaussian decay permits, and use $y\gamma=-\sigma^2\gamma'$:

$$J'(G)=\int(-iy)\gamma\,e^{-iGy}dy=i\sigma^2\int\gamma'\,e^{-iGy}dy=i\sigma^2\,(iG)\,J(G)=-\sigma^2G\,J(G).$$

The third step is an integration by parts, $\int\gamma'e^{-iGy}dy=-\int\gamma\,(-iG)e^{-iGy}dy$, with no boundary term since $\gamma$ vanishes at infinity. The equation says that $J(G)e^{\sigma^2G^2/2}$ has zero derivative, so $J(G)=e^{-\sigma^2G^2/2}$ and

$$c_m=\frac1L\,e^{-\alpha m^2}\,e^{-iG_mx_0},\qquad \alpha=\frac{\sigma^2G_1^2}{2}=\frac{2\pi^2\sigma^2}{L^2}. \tag{11}$$

Since $m^2\ge|m|$ for integers, $|c_m|\le e^{-\alpha|m|}/L$, a geometric series, so the condition for (3) is met.

The ratio of an alias to the coefficient it contaminates follows from $(k+pN)^2-k^2=pN(pN+2k)$ and $G_{k+pN}-G_k=2\pi pN/L=2\pi p/h$:

$$\frac{d_k}{c_k}-1=\sum_{p\ne0}e^{-\alpha pN(pN+2k)}\,e^{-2\pi ipx_0/h}. \tag{12}$$

When the centre lies on a grid point the phase factor is 1, all aliases are positive multiples of $c_k$, and $|d_k|$ overestimates $|c_k|$. For $0<k\le N/2$ the exponents of the two nearest aliases are $\alpha N(N-2k)$ for $p=-1$ and $\alpha N(N+2k)$ for $p=+1$, so the first is the larger term and the second is smaller by the factor $e^{-4\alpha Nk}$. The next, $p=-2$, has exponent $2\alpha N(2N-2k)$, which exceeds that of $p=-1$ by $\alpha N(3N-2k)\ge2\alpha N^2$. When $\alpha N^2$ is large and $4\alpha Nk$ is large, therefore,

$$\frac{d_k}{c_k}-1\approx e^{-\alpha N(N-2k)}\qquad(x_0=0). \tag{13}$$

The relative error grows by the constant factor $e^{2\alpha N}$ for each step in $k$ and reaches 1 at $k=N/2$. The combination that controls it is $\alpha N^2=2\pi^2\sigma^2/h^2$, which depends on the width measured in grid spacings and not on the cell length.

For even $N$ the Nyquist index needs separate attention, since $k=N/2$ and its alias $-N/2$ have equal modulus. The class of $N/2$ consists of the odd multiples $m=\pm(2s+1)N/2$, for which $G_mx_0=\pm(2s+1)\pi x_0/h$. Pairing $m$ with $-m$,

$$d_{N/2}=\frac2L\sum_{s=0}^{\infty}e^{-\alpha(2s+1)^2N^2/4}\cos\frac{(2s+1)\pi x_0}{h}. \tag{14}$$

At $x_0=0$ the leading term is $2c_{N/2}$. At $x_0=h/2$ every cosine has an odd multiple of $\pi/2$ as its argument, and $d_{N/2}=0$ exactly, although $|c_{N/2}|$ does not depend on $x_0$ at all. Apart from the higher aliases $s\ge1$, the discrete Nyquist coefficient is $c_{N/2}+c_{-N/2}=2\,\mathrm{Re}\,c_{N/2}$. It thus goes from twice the true modulus to zero as the Gaussian moves by half a grid spacing: it fixes the real part of $c_{N/2}$ but neither its imaginary part nor its modulus.

At $k=0$, where $Lc_0=1$, pairing $p$ with $-p$ in (12) gives the charge counted on the grid,

$$Q(x_0)=h\sum_{j=0}^{N-1}f(x_j)=1+2\sum_{p=1}^{\infty}e^{-2\pi^2\sigma^2p^2/h^2}\cos\frac{2\pi px_0}{h}. \tag{15}$$

The true charge does not depend on where the Gaussian sits. The grid charge oscillates with period $h$, the period that symmetry demands, because a shift of $f$ by $h$ only permutes the sampled values. This spurious dependence on the position relative to the grid is the egg-box effect, here seen in the simplest quantity that shows it. For $\sigma$ comparable with $h$ or larger, the $p=1$ term dominates and the ripple is a pure cosine, highest when the centre is on a grid point and lowest when it is midway; it vanishes faster than any power of $h$ as the grid is refined. The opposite limit is easier to see in real space. In the double sum over $j$ and $n$, the combination $x_j-nL=(j-nN)h$ runs once over all integer multiples of $h$, so

$$Q(x_0)=h\sum_{l=-\infty}^{\infty}\gamma(lh-x_0).$$

For $\sigma\ll h$ the nearest points dominate. Then $Q(0)\approx h/(\sigma\sqrt{2\pi})$, which grows without bound, and $Q(h/2)\approx2h\,e^{-h^2/8\sigma^2}/(\sigma\sqrt{2\pi})$, which tends to zero: the grid either hits the peak and credits it with the width $h$, or misses it. Formula (15) remains exact there but needs many terms. The equality of the two expressions for $Q$ is the Poisson summation formula for a Gaussian, obtained here as the case $k=0$ of (3).

For numbers, take the round model parameters $L=10$ bohr, $\sigma=0.4$ bohr and $N=16$. The program printed after this text computes them, and the values used below are either in its output or follow from it by the arithmetic shown. The spacing is $h=10/16=0.625$ bohr, so $\sigma/h=0.64$. The smallest wave vector is $G_1=0.628319$ bohr$^{-1}$ and the Nyquist value is $8G_1=\pi/h=5.026548$ bohr$^{-1}$. The decay constant is $\alpha=2\pi^2(0.4)^2/10^2=0.0315827$, and $\alpha N^2=256\alpha=8.08518$. For $x_0=0$ the dimensionless products $Lc_k$, the nearest alias $Lc_{k-N}$, the discrete value $Ld_k$ computed from the sampled image sum (10), and the error relative to $c_k$ are as follows.

| $k$ | $Lc_k$ | $Lc_{k-N}$ | $Ld_k$ | $d_k/c_k-1$ |
|---|---|---|---|---|
| 0 | 1.0000000 | 0.0003081 | 1.0006161 | 0.00061614 |
| 1 | 0.9689108 | 0.0008201 | 0.9698395 | 0.00095852 |
| 2 | 0.8813231 | 0.0020494 | 0.8834085 | 0.0023662 |
| 4 | 0.6033102 | 0.0105893 | 0.6139028 | 0.017557 |
| 6 | 0.3207868 | 0.0424991 | 0.3632861 | 0.13248 |
| 7 | 0.2127678 | 0.0774439 | 0.2902117 | 0.36398 |
| 8 | 0.1324838 | 0.1324838 | 0.2649676 | 1.0000 |

Near the edge of the window one alias accounts for everything shown. At $k=7$, $0.2127678+0.0774439=0.2902117$, which is $Ld_7$ to all printed digits, and at $k=8$, $2\times0.1324838=0.2649676$. At $k=4$ the exponent in (13) is $\alpha N^2(16-8)/16=8.08518/2=4.04259$ and the leading term is $e^{-4.04259}=0.017552$, against the full value $0.017557$. The difference is the alias $p=+1$, with exponent $8.08518\times24/16=12.128$ and size $e^{-12.128}=5.4\times10^{-6}$. Near the centre of the window (13) is not adequate, because $4\alpha Nk$ is not large. At $k=1$ the two nearest aliases have exponents $8.08518\times14/16=7.07453$ and $8.08518\times18/16=9.09583$, which give $8.4639\times10^{-4}$ and $1.1213\times10^{-4}$; their sum is $9.5852\times10^{-4}$, the tabulated value, and the leading term alone falls short of it by about 12 per cent. At $k=0$ the two aliases $m=\pm16$ are equal, each $e^{-8.08518}=3.0807\times10^{-4}$, and the error is twice that, $6.1614\times10^{-4}$. The number $0.13248$ appears in the table both as $Lc_8$ and as the relative error at $k=6$ because both equal $e^{-64\alpha}$: in the first case $k^2=64$, in the second $N(N-2k)=16\times4=64$. The program tests the full sum (12) at $x_0=0$ for $k=0$ to $8$ against the ratio of the explicit discrete sum to the coefficient obtained by quadrature, and tests the leading term (13) for $k\ge4$ only. For the centre at $x_0=h/2$ it finds $|Ld_8|=2.6\times10^{-16}$, which is zero to rounding error, as (14) requires.

The grid charge from (15) is $Q(0)=1+2\times3.0807\times10^{-4}=1.00061614$ and $Q(h/2)=1-2\times3.0807\times10^{-4}=0.99938386$ electrons, and these are the values obtained by summing the samples directly. The term $p=2$ is $2e^{-4\times8.08518}=2\,(3.0807\times10^{-4})^4$, about $2\times10^{-14}$, and does not show. The ripple from top to bottom is $4\times3.0807\times10^{-4}=1.23228\times10^{-3}$ electrons, or 0.12 per cent of the charge. The same grid thus gives the integral to about six parts in ten thousand and the coefficient at $k=7$ wrong by 36 per cent of its value, in line with the remark after (9).

The aliasing formula (3) has been proved, its errors bounded, and its effect on the coefficients and grid charge of a periodic Gaussian worked out. It remains to follow the bounds (7) and (8) in this example, to examine less smooth functions and a case where (3) fails, and to apply the formula to plane-wave products and crystals.
